# Heat capacity of a ferroelectric with a spread of transition temperatures: a numerical check

```python
"""Heat capacity of a ferroelectric with a Gaussian spread of transition temperatures.

Result under test: independent regions with energy density
    g = a (T - Tc) P^2 / 2 + b P^4 / 4
and Tc normally distributed (mean T0, standard deviation sigma) have
    <c>/T = K * erfc((T - T0)/(sqrt(2) sigma)) / 2,   K = a^2/(2 b).
P: polarization, c: excess heat capacity per volume, T: temperature.
The reference side minimises g numerically, averages the minimum energy
over Tc and takes second differences in T. SI units inside.
"""
import numpy as np
from scipy.constants import k as k_B, epsilon_0
from scipy.integrate import quad
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq, curve_fit, minimize_scalar
from scipy.special import erfc, ndtri
from scipy.stats import norm

# Round model parameters
T0, sigma = 250.0, 5.0             # K
a, b = 1.0e6, 2.0e9                # J m/(C^2 K), J m^5/C^4
gamma = 1.0e10                     # J m^9/C^6, neglected sextic coefficient
gradient = 1.0e-10                 # J m^3/C^2, gradient coefficient
size = 100e-9                      # m, edge of a cubic region
stiffness, strain_coeff = 1.0e11, 0.1   # Pa, m^4/C^2
background = 2.5e6                 # J/(m^3 K), rough nonpolar heat capacity
tc_per_percent = 3.0               # K per percent composition, rough
K = a**2 / (2 * b)


def energy(P, shift, sextic=0.0, clamp=0.0):
    """Energy density; shift = T - Tc, clamp = stiffness against strain."""
    x = P * P
    strain = strain_coeff * x
    return (a * shift * x / 2 + b * x * x / 4 + sextic * x * x * x / 6
            + clamp * strain * strain / 2)


def minimise(shift, **terms):
    """Golden-section search over P >= 0 for a whole array of shifts."""
    shift = np.asarray(shift, dtype=float)
    low, high = np.zeros_like(shift), np.full_like(shift, 0.3)
    ratio = (np.sqrt(5) - 1) / 2
    for _ in range(70):
        left = high - ratio * (high - low)
        right = low + ratio * (high - low)
        go_left = energy(left, shift, **terms) < energy(right, shift, **terms)
        high = np.where(go_left, right, high)
        low = np.where(go_left, low, left)
    P = (low + high) / 2
    return P, energy(P, shift, **terms)


def profile(T, amplitude, centre, width):
    return amplitude * erfc((T - centre) / (np.sqrt(2) * width)) / 2


# One region: energy, sharp step, and effect of clamping
dT = 0.25
for clamp in (0.0, stiffness):
    b_total = b + 2 * clamp * strain_coeff**2
    for shift, expected in ((-2.0, a**2 / (2 * b_total)), (2.0, 0.0)):
        g = minimise(np.array([shift - dT, shift, shift + dT]), clamp=clamp)[1]
        c_over_T = -(g[0] - 2 * g[1] + g[2]) / dT**2
        assert abs(c_over_T - expected) < 1e-6 * K
g_single = minimise(np.array([-8.0]))[1][0]
assert abs(g_single / (-a**2 * 8.0**2 / (4 * b)) - 1) < 1e-10

# Average of the minimum energy over Tc, then second differences in T
T_all = T0 + dT * np.arange(-121, 122)
T = T_all[1:-1]
Tc, h = np.linspace(T0 - 8 * sigma, T0 + 8 * sigma, 1601, retstep=True)
weight = norm.pdf(Tc, T0, sigma) * h
shifts = T_all[:, None] - Tc[None, :]
P_min, g_min = minimise(shifts)


def heat_over_T(g_matrix, weights):
    G = g_matrix @ weights
    return -(G[2:] - 2 * G[1:-1] + G[:-2]) / dT**2


y = heat_over_T(g_min, weight)
error_profile = np.max(np.abs(y - profile(T, K, T0, sigma))) / K
assert error_profile < 2e-4        # finite temperature step

# Mean square polarization
z = (T_all - T0) / sigma
P2_numeric = (P_min**2) @ weight
P2_formula = a * sigma / b * (norm.pdf(z) - z * norm.sf(z))
assert np.max(np.abs(P2_numeric - P2_formula)) < 1e-4 * a * sigma / b

# Recover the spread from the numerically obtained profile
drop = -np.diff(y) / (y[0] - y[-1])
middle = (T[1:] + T[:-1]) / 2
mean_drop = np.sum(drop * middle)
sigma_moment = np.sqrt(np.sum(drop * (middle - mean_drop)**2))
assert abs(mean_drop - T0) < 0.005 and abs(sigma_moment - sigma) < 0.005
near = np.abs(T - T0) < 3 * sigma + 1e-9


def temperature_at(level):
    return np.interp(level, (y[near] / y[0])[::-1], T[near][::-1])


width_90_10 = temperature_at(0.1) - temperature_at(0.9)
width_84_16 = temperature_at(norm.sf(1)) - temperature_at(norm.cdf(1))
assert abs(width_90_10 - 2 * ndtri(0.9) * sigma) < 0.01
assert abs(width_84_16 - 2 * sigma) < 0.01
max_slope = np.max(-np.diff(y)) / dT
tangent_width = y[0] / max_slope
assert abs(tangent_width - np.sqrt(2 * np.pi) * sigma) < 0.02

# A lopsided distribution is reproduced by the slope of c/T


def lopsided(x):
    return 0.7 * norm.pdf(x, T0 - 4, 3) + 0.3 * norm.pdf(x, T0 + 6, 4)


slope = -np.diff(heat_over_T(g_min, lopsided(Tc) * h)) / dT
assert np.max(np.abs(slope / K - lopsided(middle))) < 0.01 * lopsided(Tc).max()

# Features of c itself, which carries the factor T


def heat(t):
    return t * profile(t, K, T0, sigma)


steepest = minimize_scalar(lambda t: (heat(t + 0.05) - heat(t - 0.05)) / 0.1,
                           bounds=(T0 - sigma, T0 + sigma), method="bounded",
                           options={"xatol": 1e-7}).x
assert abs(steepest * (steepest - T0) - 2 * sigma**2) < 0.5
peak = minimize_scalar(lambda t: -heat(t), bounds=(T0 - 5 * sigma, T0),
                       method="bounded", options={"xatol": 1e-7}).x
assert peak < T0 < steepest

# Fits in a window of three spreads on each side
start = (K, T0, sigma)
fit_good = curve_fit(profile, T[near], y[near], p0=start)[0]
assert abs(fit_good[2] - sigma) < 0.01
fit_c = curve_fit(profile, T[near], (y * T)[near], p0=(K * T0, T0, sigma))[0]

# Neglected sextic term
y6 = heat_over_T(minimise(shifts, sextic=gamma)[1], weight)
for t in (T0 - 10, T0, T0 + 5):
    expected = quad(lambda u: a**2 / (2 * np.sqrt(b**2 + 4 * gamma * a * u))
                    * norm.pdf(t + u, T0, sigma), 0, 60)[0]
    assert abs(np.interp(t, T, y6) - expected) < 3e-4 * K
fit_6 = curve_fit(profile, T[near], y6[near], p0=start)[0]

# Neglected depolarizing field: polarized sphere in an isotropic paraelectric
# matrix; a matrix polarizing along one axis only gives a much lower onset


def field_times_eps0_over_P(eps_matrix):
    # unknowns: inner field and outer dipole amplitude, from the boundary
    # continuity of potential and normal displacement at unit radius
    matrix = np.array([[1.0, 1.0], [1.0, -2 * eps_matrix]])
    return np.linalg.solve(matrix, np.array([0.0, -1.0]))[0]


def sphere_stiffness(t):
    eps_matrix = 1 + 1 / (epsilon_0 * a * (t - T0))
    return a * (t - T0 - sigma) - field_times_eps0_over_P(eps_matrix) / epsilon_0


onset = brentq(sphere_stiffness, T0 + 1e-3, T0 + sigma)
assert abs((onset - T0) / sigma - 2 / 3) < 1e-3

# Neglected fluctuations, one component, at T0 + sigma for Tc = T0, in the
# Gaussian approximation and without dipolar energy, which would strongly
# reduce the value for a single polar axis
t_above = T0 + sigma
r = a * sigma
integral = quad(lambda q: q**2 / (1 + q**2)**2, 0, np.inf)[0]
c_fluct = (k_B * t_above**2 * a**2 / 2 * integral
           / (2 * np.pi**2 * gradient**1.5 * np.sqrt(r)))
c_fluct_formula = k_B * t_above**2 * a**2 / (16 * np.pi * gradient**1.5 * np.sqrt(r))
assert abs(c_fluct / c_fluct_formula - 1) < 1e-6
corr_length = np.sqrt(gradient / r)

# Neglected finite size: P = 0 on the walls of a cube (gradient energy only,
# bound charge taken as compensated), and thermal rounding
n = 500
dx = size / (n + 1)
lowest = eigvalsh_tridiagonal(np.full(n, 2 / dx**2), np.full(n - 1, -1 / dx**2),
                              select="i", select_range=(0, 0))[0]
wall_shift = 3 * gradient * lowest / a
assert abs(wall_shift / (3 * gradient * np.pi**2 / (a * size**2)) - 1) < 1e-4
rounding = np.sqrt(4 * b * k_B * T0 / (a**2 * size**3))

mJ = 1e-3                          # J/(m^3 K) to mJ/(cm^3 K)
print(f"mean transition temperature T0 = {T0:.1f} K")
print(f"spread sigma = {sigma:.2f} K")
print(f"a = {a:.2e} J m/(C^2 K)")
print(f"b = {b:.2e} J m^5/C^4")
print(f"Curie constant 1/(eps0 a) = {1 / (epsilon_0 * a):.3e} K")
print(f"K = a^2/(2b) = {K * mJ:.4f} mJ/(cm^3 K^2)")
print(f"sharp step K T0 = {K * T0 * mJ:.2f} mJ/(cm^3 K)")
print(f"P of one region 10 K below Tc = {100 * np.sqrt(10 * a / b):.2f} uC/cm2")
print("averaged profile from numerical energy minimisation:")
for m in (-2, -1, 0, 1, 2):
    i = np.argmin(np.abs(T - T0 - m * sigma))
    print(f"  T = {T[i]:.1f} K: c/(K T) = {y[i] / K:.4f}, "
          f"c = {y[i] * T[i] * mJ:.2f} mJ/(cm^3 K), "
          f"rms P = {100 * np.sqrt(P2_numeric[i + 1]):.2f} uC/cm2")
print(f"largest profile error / K = {error_profile:.1e}")
print(f"sigma from variance of -d(c/T)/dT = {sigma_moment:.3f} K")
print(f"sigma from fit to c/T = {fit_good[2]:.3f} K")
print(f"width 84.13% to 15.87% = {width_84_16:.2f} K")
print(f"width 90% to 10% = {width_90_10:.2f} K")
print(f"90-10 width / sigma, formula = {2 * ndtri(0.9):.4f}")
print(f"tangent width = {tangent_width:.2f} K")
print(f"steepest fall of c lies above T0 by {steepest - T0:.3f} K")
print(f"maximum of c at {peak:.2f} K, value {heat(peak) * mJ:.2f} mJ/(cm^3 K)")
print(f"fit to c instead of c/T: sigma = {fit_c[2]:.3f} K, T0 = {fit_c[1]:.3f} K")
print(f"rough composition sensitivity = {tc_per_percent:.0f} K per percent")
print(f"equivalent composition spread = {sigma / tc_per_percent:.1f} percent")
print("neglected effects:")
print(f"rough background c0 = {background * mJ:.0f} mJ/(cm^3 K)")
print(f"step / background = {100 * K * T0 / background:.2f} percent")
print(f"slope of c0/T at T0 = {-background / T0**2 * mJ:.4f} mJ/(cm^3 K^3)")
print(f"steepest slope of excess c/T = {-max_slope * mJ:.4f} mJ/(cm^3 K^3)")
print(f"sextic coefficient = {gamma:.1e} J m^9/C^6")
print(f"fit with sextic: sigma = {fit_6[2]:.3f} K, T0 = {fit_6[1]:.3f} K")
print(f"fit with sextic: amplitude / K = {fit_6[0] / K:.4f}")
print(f"bare sphere, isotropic matrix, Tc - T0 = {sigma:.1f} K: onset - T0 = {onset - T0:.3f} K")
print(f"stiffness = {stiffness / 1e9:.0f} GPa, strain coeff = {strain_coeff} m^4/C^2")
print(f"clamped step / free step = {b / (b + 2 * stiffness * strain_coeff**2):.3f}")
print(f"gradient coefficient = {gradient:.1e} J m^3/C^2")
print(f"Gaussian correlation length sigma above Tc = {corr_length * 1e9:.2f} nm")
print(f"fluctuation c at T0 + sigma, without dipolar energy = {c_fluct * mJ:.2f} mJ/(cm^3 K)")
print(f"region edge = {size * 1e9:.0f} nm")
print(f"wall lowering of Tc, gradient energy only = {wall_shift:.3f} K")
print(f"thermal rounding of one region = {rounding:.3f} K")
print("all good")
```

Output:

```
mean transition temperature T0 = 250.0 K
spread sigma = 5.00 K
a = 1.00e+06 J m/(C^2 K)
b = 2.00e+09 J m^5/C^4
Curie constant 1/(eps0 a) = 1.129e+05 K
K = a^2/(2b) = 0.2500 mJ/(cm^3 K^2)
sharp step K T0 = 62.50 mJ/(cm^3 K)
P of one region 10 K below Tc = 7.07 uC/cm2
averaged profile from numerical energy minimisation:
  T = 240.0 K: c/(K T) = 0.9772, c = 58.63 mJ/(cm^3 K), rms P = 7.09 uC/cm2
  T = 245.0 K: c/(K T) = 0.8413, c = 51.53 mJ/(cm^3 K), rms P = 5.20 uC/cm2
  T = 250.0 K: c/(K T) = 0.5000, c = 31.25 mJ/(cm^3 K), rms P = 3.16 uC/cm2
  T = 255.0 K: c/(K T) = 0.1587, c = 10.12 mJ/(cm^3 K), rms P = 1.44 uC/cm2
  T = 260.0 K: c/(K T) = 0.0228, c = 1.48 mJ/(cm^3 K), rms P = 0.46 uC/cm2
largest profile error / K = 5.0e-05
sigma from variance of -d(c/T)/dT = 5.002 K
sigma from fit to c/T = 5.001 K
width 84.13% to 15.87% = 10.00 K
width 90% to 10% = 12.82 K
90-10 width / sigma, formula = 2.5631
tangent width = 12.54 K
steepest fall of c lies above T0 by 0.200 K
maximum of c at 237.85 K, value 59.01 mJ/(cm^3 K)
fit to c instead of c/T: sigma = 4.838 K, T0 = 250.355 K
rough composition sensitivity = 3 K per percent
equivalent composition spread = 1.7 percent
neglected effects:
rough background c0 = 2500 mJ/(cm^3 K)
step / background = 2.50 percent
slope of c0/T at T0 = -0.0400 mJ/(cm^3 K^3)
steepest slope of excess c/T = -0.0199 mJ/(cm^3 K^3)
sextic coefficient = 1.0e+10 J m^9/C^6
fit with sextic: sigma = 4.829 K, T0 = 250.278 K
fit with sextic: amplitude / K = 0.9433
bare sphere, isotropic matrix, Tc - T0 = 5.0 K: onset - T0 = 3.333 K
stiffness = 100 GPa, strain coeff = 0.1 m^4/C^2
clamped step / free step = 0.500
gradient coefficient = 1.0e-10 J m^3/C^2
Gaussian correlation length sigma above Tc = 4.47 nm
fluctuation c at T0 + sigma, without dipolar energy = 7.99 mJ/(cm^3 K)
region edge = 100 nm
wall lowering of Tc, gradient energy only = 0.296 K
thermal rounding of one region = 0.166 K
all good
```
